# Zero-temperature escape rate from an undamped cubic well: test program

```python
"""
Zero-temperature escape from the undamped cubic well
    V(x) = (1/2) m w0^2 x^2 (1 - x/x0),   barrier V0 = (2/27) m w0^2 x0^2.
Result under test, for B = 36 V0 / (5 hbar w0) much larger than 1:
    rate = (w0 / 2 pi) sqrt(120 pi B) exp(-B) * [1 + O(1/B)].
m: mass, w0: angular frequency at the minimum, x0: exit point at zero energy.
The independent road is the complex resonance energy E of the full cubic
Hamiltonian (coordinate rotated into the complex plane): rate = -2 Im E / hbar.
Reduced units hbar = m = w0 = 1 are used there; then x0^2 = 15 B / 8.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, zeta

mp.mp.dps = 45
hbar, qe, kB = const.hbar, const.e, const.k


def rate_formula(B, w0=1.0):
    return w0 / (2 * np.pi) * np.sqrt(120 * np.pi * B) * np.exp(-B)


def solve_band(bands, shift, rhs):
    """Solve (H - shift) w = rhs for a complex symmetric H of half-width 3."""
    size = len(bands)
    a = [[row[0] - shift, row[1], row[2], row[3]] for row in bands]
    b = list(rhs)
    for i in range(size):
        for j in range(1, min(4, size - i)):
            factor = a[i][j] / a[i][0]
            for k in range(j, 4):
                a[i + j][k - j] -= factor * a[i][k]
            b[i + j] -= factor * b[i]
    w = [mp.mpc(0)] * size
    for i in range(size - 1, -1, -1):
        s = b[i]
        for k in range(1, min(4, size - i)):
            s -= a[i][k] * w[i + k]
        w[i] = s / a[i][0]
    return w


def resonance(B, level=0, size=400, angle_divisor=10):
    """Complex energy of a metastable level, in units of hbar w0."""
    B = mp.mpf(B)
    cubic = 1 / (2 * mp.sqrt(15 * B / 8))
    theta = mp.pi / angle_divisor
    c3 = -cubic * mp.expj(3 * theta)
    c2 = mp.mpc(0, mp.sin(2 * theta) / 2)
    c0 = mp.cos(2 * theta)
    bands = []
    for n in range(size):
        bands.append([mp.mpc(c0 * (n + mp.mpf(1) / 2)),
                      c3 * 3 * mp.sqrt(mp.mpf(n + 1) ** 3 / 8),
                      c2 * mp.sqrt(mp.mpf((n + 1) * (n + 2))),
                      c3 * mp.sqrt(mp.mpf((n + 1) * (n + 2) * (n + 3)) / 8)])
    # second-order perturbation energy serves only as the starting guess
    guess = level + mp.mpf(1) / 2 \
        - cubic ** 2 * (30 * level ** 2 + 30 * level + 11) / 8
    shift = mp.mpc(guess)
    v = [mp.mpc(0)] * size
    v[level] = mp.mpc(1)
    for iteration in range(16):
        w = solve_band(bands, shift, v)
        ww = mp.fsum(z * z for z in w)
        wv = mp.fsum(p * q for p, q in zip(w, v))
        energy = shift + wv / ww
        norm = mp.sqrt(ww)
        v = [z / norm for z in w]
        if iteration >= 3:
            if abs(energy - shift) < mp.mpf(10) ** (-34):
                return energy
            shift = energy
    raise AssertionError("resonance iteration did not converge")


# ---------- worked example: proton hop in SiO2, round model parameters -------
V0_eV, x0_nm = 0.5, 0.10
m, V0, x0 = const.m_p, V0_eV * qe, x0_nm * 1e-9
w0 = np.sqrt(27 * V0 / (2 * m * x0 ** 2))
quantum_eV = hbar * w0 / qe
B = 36 * V0 / (5 * hbar * w0)


def V_reduced(u):
    """Potential in units of m w0^2 x0^2, with u = x/x0."""
    return 0.5 * u * u * (1 - u)


# barrier height and exponent from their definitions
top = minimize_scalar(lambda u: -V_reduced(u), bounds=(0.1, 0.99),
                      method="bounded", options={"xatol": 1e-10})
assert abs(top.x - 2 / 3) < 1e-5
assert abs(-top.fun * m * w0 ** 2 * x0 ** 2 / V0 - 1) < 1e-9
action = quad(lambda u: np.sqrt(2 * V_reduced(u)), 0, 1)[0]
B_quad = 2 * m * w0 * x0 ** 2 / hbar * action
assert abs(B_quad / B - 1) < 1e-7

# logarithmic time integral near the minimum; u = 1 - s^2 removes the endpoint
u_small = 1e-3
time_integral = quad(lambda s: 2 / (1 - s * s), 0, np.sqrt(1 - u_small),
                     limit=200)[0]
u_mid = 0.3
direct = quad(lambda u: 1 / np.sqrt(2 * V_reduced(u)), u_mid, 1)[0]
substituted = quad(lambda s: 2 / (1 - s * s), 0, np.sqrt(1 - u_mid))[0]
assert abs(direct - substituted) < 1e-6
assert abs(time_integral - np.log(4 / u_small)) < 1e-3

# first-order expansion of the barrier action in the zero-point energy
X, x_match, E_zp = 100.0, 10.0, 0.5


def V_unit(x):
    return 0.5 * x * x * (1 - x / X)


x_turn = brentq(lambda x: V_unit(x) - E_zp, 0.9 * X, X, xtol=1e-13)
opts = dict(limit=300, epsabs=1e-8, epsrel=1e-11)
full = quad(lambda x: np.sqrt(max(0.0, 2 * (V_unit(x) - E_zp))),
            x_match, x_turn, **opts)[0]
zero = quad(lambda x: np.sqrt(max(0.0, 2 * V_unit(x))), x_match, X, **opts)[0]
slope = 2 * np.arctanh(np.sqrt(1 - x_match / X))
assert abs(full - (zero - E_zp * slope)) < 2e-3

# Airy connection: growing wave in the barrier <-> outgoing wave, flux D^2
z = 30.0
ai, aip, bi, bip = airy(z)
D_barrier = bi * z ** 0.25 * np.exp(-2 / 3 * z ** 1.5)
ai, aip, bi, bip = airy(-z)
psi, dpsi_out = bi + 1j * ai, -(bip + 1j * aip)
flux = (np.conj(psi) * dpsi_out).imag
assert abs(flux / D_barrier ** 2 - 1) < 5e-3
assert abs(dpsi_out / psi - 1j * np.sqrt(z)) < 0.02

# matched form of the rate against the final form
matched = 4 * w0 * x0 * np.sqrt(m * w0 / (np.pi * hbar)) * np.exp(-B_quad)
assert abs(matched / rate_formula(B, w0) - 1) < 1e-5

# ---------- final result against the resonances of the full Hamiltonian ------
B_list = [15, 30, 60]
ratios = []
for b in B_list:
    gamma = float(-2 * resonance(b).imag)
    assert gamma > 0
    ratios.append(gamma / rate_formula(b))
    assert abs(ratios[-1] - 1) < 2 / b
other = float(-2 * resonance(60, size=300, angle_divisor=12).imag)
assert abs(other / (ratios[-1] * rate_formula(60)) - 1) < 1e-6
d = [b * (1 - r) for b, r in zip(B_list, ratios)]
t1, t2 = 2 * d[1] - d[0], 2 * d[2] - d[1]
coefficient = (4 * t2 - t1) / 3
assert abs(coefficient - t2) < 0.05

E0, E1 = resonance(B, 0), resonance(B, 1)
gamma0 = float(-2 * E0.imag) * w0
gamma1 = float(-2 * E1.imag) * w0
rate = rate_formula(B, w0)
assert abs(gamma0 / rate - (1 - coefficient / B)) < 5 / B ** 2
E0_eV, E1_eV = float(E0.real) * quantum_eV, float(E1.real) * quantum_eV
assert 0 < E0_eV < E1_eV < V0_eV and gamma1 > gamma0

# ---------- effects outside the model ----------------------------------------
# temperature: contribution of the first excited level relative to the ground


def excited_share(T):
    return gamma1 / gamma0 * np.exp(-(E1_eV - E0_eV) * qe / (kB * T))


T_equal = (E1_eV - E0_eV) * qe / (kB * np.log(gamma1 / gamma0))
classical_300 = w0 / (2 * np.pi) * np.exp(-V0 / (kB * 300))


# zero-energy path in the inverted potential, in units of x0 and 1/w0
def path(t):
    return 1 / np.cosh(t / 2) ** 2


for t in (0.4, 1.3, 3.0):
    speed = (path(t + 1e-5) - path(t - 1e-5)) / 2e-5
    assert abs(speed ** 2 - 2 * V_reduced(path(t))) < 1e-8

# weak friction: double time integral against the zeta(3) formula
times = np.arange(-100, 100, 0.05)
lags = np.arange(0.025, 50, 0.05)  # midpoint rule in the lag
G = np.array([np.sum((path(times + s / 2) - path(times - s / 2)) ** 2) * 0.05
              for s in lags])
lag_integral = np.sum(G / lags ** 2) * 0.05 + G[-1] / 50
friction_num = lag_integral / (2 * np.pi) / (2 * action)
friction_coef = 45 * zeta(3) / (2 * np.pi ** 3)
assert abs(friction_num / friction_coef - 1) < 2e-3
damping = 0.1  # friction rate divided by w0
dB_friction = friction_coef * damping * B

# oxide field: linear shift of B against the action of the tilted cubic
field = 1e8  # V/m, equal to 1 MV/cm
dB_field = -4 * qe * field * x0 / (hbar * w0)
tilt = qe * field / (m * w0 ** 2 * x0)


def V_tilted(u):
    return V_reduced(u) - tilt * u


u_min = brentq(lambda u: u - 1.5 * u * u - tilt, -0.1, 0.2, xtol=1e-14)
floor = V_tilted(u_min)
u_exit = brentq(lambda u: V_tilted(u) - floor, 0.8, 1.1, xtol=1e-14)
tilted_action = quad(lambda u: np.sqrt(max(0.0, 2 * (V_tilted(u) - floor))),
                     u_min, u_exit, limit=200)[0]
dB_field_num = 2 * m * w0 * x0 ** 2 / hbar * tilted_action - B
assert abs(dB_field_num / dB_field - 1) < 0.02

# an oxygen atom that moves a fraction of the proton's path adds to the mass
fraction, oxygen_u = 0.1, 16.0
mass_ratio = 1 + fraction ** 2 * oxygen_u * const.atomic_mass / m
w0_heavy = w0 / np.sqrt(mass_ratio)
B_heavy = 36 * V0 / (5 * hbar * w0_heavy)
heavy_factor = rate_formula(B_heavy, w0_heavy) / rate

# bounded next site: broadened levels of spacing w0 instead of a continuum
n = np.arange(-200000, 200001)


def level_factor(offset):
    half = damping / 2
    return np.sum(half / np.pi / ((n - offset) ** 2 + half ** 2))


aligned = 1 / np.tanh(np.pi * damping / 2)
midway = np.tanh(np.pi * damping / 2)
assert abs(level_factor(0.0) / aligned - 1) < 1e-4
assert abs(level_factor(0.5) / midway - 1) < 1e-4

# ---------- output -----------------------------------------------------------
print("TEST OF THE FORMULA (diagonalization rate / formula rate)")
for b, r in zip(B_list, ratios):
    print(f"B = {b}: ratio = {r:.5f}")
print(f"numerical coefficient c in ratio = 1 - c/B: {coefficient:.3f}")
print("EXAMPLE: PROTON HOP IN SiO2, ROUND MODEL PARAMETERS")
print(f"barrier height V0 = {V0_eV:.2f} eV")
print(f"exit distance x0 = {x0_nm:.2f} nm")
print(f"proton mass m = {m:.5e} kg")
print(f"angular frequency w0 = {w0:.4e} 1/s")
print(f"vibrational quantum hbar w0 = {quantum_eV:.4f} eV")
print(f"V0/(hbar w0) = {V0 / (hbar * w0):.4f}")
print(f"exponent B = {B:.4f}")
print(f"exp(-B) = {np.exp(-B):.4e}")
print(f"attempt frequency w0/(2 pi) = {w0 / (2 * np.pi):.4e} 1/s")
print(f"factor sqrt(120 pi B) = {np.sqrt(120 * np.pi * B):.3f}")
print(f"rate from formula = {rate:.4e} 1/s")
print(f"lifetime from formula = {1e6 / rate:.4f} microseconds")
print(f"rate from diagonalization = {gamma0:.4e} 1/s")
print(f"diagonalization/formula = {gamma0 / rate:.4f}")
print(f"ground level above well bottom = {E0_eV:.4f} eV")
print("TEMPERATURE")
print(f"first excited level above well bottom = {E1_eV:.4f} eV")
print(f"escape rate of first excited level = {gamma1:.4e} 1/s")
print(f"excited/ground contribution at 77 K = {excited_share(77):.2e}")
print(f"excited/ground contribution at 300 K = {excited_share(300):.3f}")
print(f"temperature of equal contributions = {T_equal:.0f} K")
print(f"classical over-barrier rate at 300 K = {classical_300:.3e} 1/s")
print("FRICTION, FIELD, LATTICE, NEXT SITE")
print(f"friction coefficient (dB/B)/(gamma/w0) = {friction_coef:.4f}")
print(f"assumed gamma/w0 = {damping:.2f}")
print(f"friction shift of B = {dB_friction:.3f}")
print(f"friction factor exp(-dB) = {np.exp(-dB_friction):.3f}")
print(f"oxide field = {field / 1e8:.1f} MV/cm")
print(f"field shift of B, linear formula = {dB_field:.4f}")
print(f"field shift of B, tilted cubic = {dB_field_num:.4f}")
print(f"field factor exp(-dB) = {np.exp(-dB_field):.3f}")
print(f"oxygen mass = {oxygen_u:.0f} u, path fraction = {fraction:.2f}")
print(f"effective mass / proton mass = {mass_ratio:.4f}")
print(f"B with moving oxygen = {B_heavy:.3f}")
print(f"rate factor from moving oxygen = {heavy_factor:.3f}")
print(f"next-site factor, level aligned = {aligned:.2f}")
print(f"next-site factor, midway between levels = {midway:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
TEST OF THE FORMULA (diagonalization rate / formula rate)
B = 15: ratio = 0.89696
B = 30: ratio = 0.95112
B = 60: ratio = 0.97607
numerical coefficient c in ratio = 1 - c/B: 1.411
EXAMPLE: PROTON HOP IN SiO2, ROUND MODEL PARAMETERS
barrier height V0 = 0.50 eV
exit distance x0 = 0.10 nm
proton mass m = 1.67262e-27 kg
angular frequency w0 = 2.5428e+14 1/s
vibrational quantum hbar w0 = 0.1674 eV
V0/(hbar w0) = 2.9874
exponent B = 21.5094
exp(-B) = 4.5560e-10
attempt frequency w0/(2 pi) = 4.0470e+13 1/s
factor sqrt(120 pi B) = 90.049
rate from formula = 1.6603e+06 1/s
lifetime from formula = 0.6023 microseconds
rate from diagonalization = 1.5450e+06 1/s
diagonalization/formula = 0.9305
ground level above well bottom = 0.0821 eV
TEMPERATURE
first excited level above well bottom = 0.2403 eV
escape rate of first excited level = 1.4307e+09 1/s
excited/ground contribution at 77 K = 4.11e-08
excited/ground contribution at 300 K = 2.039
temperature of equal contributions = 269 K
classical over-barrier rate at 300 K = 1.612e+05 1/s
FRICTION, FIELD, LATTICE, NEXT SITE
friction coefficient (dB/B)/(gamma/w0) = 0.8723
assumed gamma/w0 = 0.10
friction shift of B = 1.876
friction factor exp(-dB) = 0.153
oxide field = 1.0 MV/cm
field shift of B, linear formula = -0.2390
field shift of B, tilted cubic = -0.2387
field factor exp(-dB) = 1.270
oxygen mass = 16 u, path fraction = 0.10
effective mass / proton mass = 1.1588
B with moving oxygen = 23.155
rate factor from moving oxygen = 0.186
next-site factor, level aligned = 6.42
next-site factor, midway between levels = 0.156
ALL CHECKS PASSED
```
